\section*{Antibonding p Levels and the Gamma6 Electron Mass in Fourteen-Band Kane Theory, part 2}

The question is how the antibonding p-like levels above the conduction edge $\Gamma_6$ of a zinc-blende semiconductor change its band-edge mass $m_c$, defined by $E=(m/m_c)\,k^2/2$. Hartree atomic units are used ($\hbar$, the free-electron mass $m$ and the elementary charge are one), with energies also quoted in eV.

The fourteen-band model keeps, each with two spins, an s-like function $S$ (the $\Gamma_6$ edge), three valence functions $X_i$ and three antibonding functions $X'_i$. The momentum $\mathbf p$ has the elements $\langle S|p_i|X_j\rangle=iP\,\delta_{ij}$, $\langle S|p_i|X'_j\rangle=iP'\,\delta_{ij}$ and $\langle X_i|p_k|X'_j\rangle=iQ\,|\varepsilon_{ikj}|$, and $E_P=2P^2$, $E_{P'}=2P'^2$, $E_Q=2Q^2$. In a crystal with inversion symmetry (diamond type), $S$ and $X'$ are odd and $X$ is even, so $P'=0$.

Spin-orbit coupling is $(\Delta_0/3)\,\mathbf L\cdot\boldsymbol\sigma$ in the valence triplet, $(\Delta_1/3)\,\mathbf L\cdot\boldsymbol\sigma$ in the antibonding triplet and $(\Delta^-/3)\,\mathbf L\cdot\boldsymbol\sigma$ between them. Here $\boldsymbol\sigma$ are the Pauli matrices and $\mathbf L$ the matrices of angular momentum one; $\mathbf L\cdot\boldsymbol\sigma$ equals $1$ for $j=3/2$ and $-2$ for $j=1/2$. Measured from $\Gamma_6$, the levels for $\Delta^-=0$ are
\begin{equation}
\begin{aligned}
E(\Gamma_{8v})&=-a,& E(\Gamma_{7v})&=-a',& a'&=a+\Delta_0,\\
E(\Gamma_{8c})&=b,& E(\Gamma_{7c})&=b',& b'&=b-\Delta_1 .
\end{aligned}
\label{eq:levels}
\end{equation}
Here $a$ is the fundamental gap $E_0$. For $\Delta^-=0$, second-order perturbation theory gave
\begin{equation}
\boxed{\;\frac{m}{m_c}=1+\frac{E_P}{3}\left(\frac2a+\frac1{a'}\right)
-\frac{E_{P'}}{3}\left(\frac2b+\frac1{b'}\right)\;}
\label{eq:main}
\end{equation}
The first two terms are the eight-band P-only value.

The example has $a=1.50$, $\Delta_0=0.35$, $b=3.20$, $\Delta_1=0.20$, $E_P=28$, $E_{P'}=6$ and $E_Q=17$ eV. The antibonding terms, $-1.917$ in all, lower $m/m_c$ from $18.49$ to $16.57$, so the mass rises by $11.6\%$, from $0.0541\,m$ to $0.0603\,m$.

\section{Interband spin-orbit coupling, the choice of reference, and real crystals}

\textbf{Q.} You set $\Delta^-=0$ earlier. Before you restore it, remind me what we have.

\textbf{A.} Energies are measured from $\Gamma_6$. The valence levels $\Gamma_{8v},\Gamma_{7v}$ lie at $-a,-a'$ and the antibonding levels $\Gamma_{8c},\Gamma_{7c}$ at $b,b'$, with all four symbols positive. The momentum couplings of $\Gamma_6$ to the two p triplets are $P>0$ and $P'\ge0$, with $E_P=2P^2$ and $E_{P'}=2P'^2$. The p-like state reached from $\Gamma_6$ has weight $w_{3/2}=2/3$ in the sector $j=3/2$ and $w_{1/2}=1/3$ in the sector $j=1/2$. For $\Delta^-=0$ the antibonding levels add $-(E_{P'}/3)(2/b+1/b')$ to $m/m_c$. In the example $a=1.50$, $a'=1.85$, $b=3.20$, $b'=3.00$, $E_P=28$ and $E_{P'}=6$ eV, which gives $m/m_c=16.57$.

\textbf{Q.} The new coupling mixes valence and antibonding states. A cross term $PP'\Delta^-$ must appear, and it can have either sign. Does that not destroy the result?

\textbf{A.} The cross term does appear, so the question needs a full calculation. Let $d=\Delta^-/3$. The coupling is $d\,\mathbf L\cdot\boldsymbol\sigma$, which conserves $j$ and equals
\begin{equation}
\delta_{3/2}=d,\qquad \delta_{1/2}=-2d
\end{equation}
in the two sectors. Each sector is then a two-level problem. For $j=3/2$, in the order valence, antibonding,
\begin{equation}
M=\begin{pmatrix}-a&\delta\\ \delta&b\end{pmatrix},\qquad
v=\begin{pmatrix}P\\P'\end{pmatrix}.
\end{equation}
For $j=1/2$ replace $a,b$ by $a',b'$ and use the other $\delta$. The second-order sum over eigenstates of $M$ is the matrix element of $(0-M)^{-1}$, so
\begin{equation}
\frac{m}{m_c}=1+2\sum_j w_jF_j,\qquad F_j=v^{T}(-M_j)^{-1}v .
\label{eq:res}
\end{equation}

\textbf{Q.} Invert the matrix explicitly.

\textbf{A.} The determinant of $-M$ is $a(-b)-\delta^2=-(ab+\delta^2)$. Therefore
\begin{equation}
(-M)^{-1}=\frac{1}{ab+\delta^2}
\begin{pmatrix}b&-\delta\\-\delta&-a\end{pmatrix},
\qquad
F=\frac{P^2b-2PP'\delta-P'^2a}{ab+\delta^2}.
\end{equation}
Now subtract the P-only contribution $P^2/a$ and use the common denominator:
\begin{align}
F-\frac{P^2}{a}
&=\frac{abP^2-2aPP'\delta-a^2P'^2-abP^2-\delta^2P^2}{a(ab+\delta^2)}\nonumber\\
&=-\frac{(aP'+\delta P)^2}{a(ab+\delta^2)} .
\label{eq:square}
\end{align}
The terms $abP^2$ cancel, and the rest is a complete square. Inserting $2w_j$ and the two values of $\delta$ gives the total shift
\begin{equation}
\boxed{\;\delta\!\left(\frac{m}{m_c}\right)=
-\frac43\,\frac{(P'a+Pd)^2}{a(ab+d^2)}
-\frac23\,\frac{(P'a'-2Pd)^2}{a'(a'b'+4d^2)}\;}
\label{eq:shift}
\end{equation}

\textbf{Q.} Could both squares vanish for some special $\Delta^-$?

\textbf{A.} That would require $P'a=-Pd$ and $P'a'=2Pd$. Twice the first equation plus the second gives $P'(2a+a')=0$, so $P'=0$ and then $d=0$. Apart from this trivial case the shift is strictly negative for either sign of $\Delta^-$.

This was tested on 60 random fourteen-band models with $a$ from $0.4$ to $2.5$, $\Delta_0$ from $0$ to $1$, $b'$ from $2$ to $4$, $\Delta_1$ from $0$ to $0.6$, $E_P$ from $15$ to $30$, $E_{P'}$ from $0.1$ to $10$, $E_Q$ from $5$ to $20$ and $\Delta^-$ from $-0.8$ to $0.8$, all in eV. Diagonalization gave a negative shift each time, and the largest absolute difference from \eqref{eq:shift} was $6\times10^{-8}$ in $m/m_c$.

\textbf{Q.} How large is the cross term in your example?

\textbf{A.} Expanding \eqref{eq:shift} to first order in $d$ leaves
\begin{equation}
-\frac83\,PP'd\left(\frac1{ab}-\frac1{a'b'}\right).
\end{equation}
The two sectors oppose each other because their $\delta$ have opposite signs and their factors $w_j\delta_j$ have equal magnitude. For $\Delta^-=0.1$ eV we have $PP'=\tfrac12\sqrt{28\times6}=6.48$ eV and $d=0.0333$ eV. The bracket is $0.2083-0.1802=0.0281$ eV$^{-2}$, so the linear change is $-0.016$. Diagonalization gives $m/m_c=16.5505$ for $\Delta^-=+0.1$ eV and $16.5830$ for $-0.1$ eV. Half their difference is $0.016$, as expected. This is small beside the main shift of $-1.92$.

\textbf{Q.} I am not satisfied with what you held fixed. Your $-a$ and $-a'$ are diagonal elements of $M$. Spectroscopy sees the eigenvalues.

\textbf{A.} That objection changes the theorem. The mixing pushes the valence level down, from $-a$ to $-a_f$. The eigenvalue equation $(-a-E)(b-E)=\delta^2$ with $E=-a_f$ becomes $(a_f-a)(b+a_f)=\delta^2$, so to lowest order
\begin{equation}
a_f=a+\frac{\delta^2}{a+b},\qquad
\frac{P^2}{a_f}=\frac{P^2}{a}-\frac{P^2\delta^2}{a^2(a+b)} .
\end{equation}
A P-only model that uses the final levels is therefore already reduced, and the comparison is less favourable. Keep terms up to second degree in $P'$ and $\delta$ together:
\begin{align}
F-\frac{P^2}{a_f}
&\simeq-\frac{(aP'+\delta P)^2}{a^2b}+\frac{P^2\delta^2}{a^2(a+b)}\nonumber\\
&=-\frac{P'^2}{b}-\frac{2PP'\delta}{ab}-\frac{P^2\delta^2}{ab(a+b)} ,
\end{align}
where $1/b-1/(a+b)=a/[b(a+b)]$ was used in the last term. With $r=P'/P$, summing over the sectors gives
\begin{equation}
\delta_f\!\left(\frac m{m_c}\right)\simeq-E_P\left(Ar^2+2Brd+Cd^2\right),
\label{eq:final}
\end{equation}
\begin{equation}
\begin{gathered}
A=\frac{2}{3b}+\frac1{3b'},\qquad
B=\frac23\left(\frac1{ab}-\frac1{a'b'}\right),\\
C=\frac{2}{3ab(a+b)}+\frac{4}{3a'b'(a'+b')} .
\end{gathered}
\end{equation}

\textbf{Q.} And the sign?

\textbf{A.} For given $d$ the expression is largest at $r=-Bd/A$, where it equals $E_Pd^2(B^2/A-C)$. A positive shift is possible if $B^2>AC$, and then needs $Bd<0$ because $r\ge0$. In the example $B^2/(AC)=0.014$. At $|\Delta^-|=0.3$ eV, a scan of $P'/P$ from $0$ to $0.5$ with both signs of $\Delta^-$ found a largest shift of $-0.022$, so the sign stays negative there.

A narrow gap with a large valence splitting is different, because $1/(ab)$ then far exceeds $1/(a'b')$ and the sectors no longer cancel in $B$. Take $a=0.20$, $\Delta_0=0.80$, $b=3.20$, $\Delta_1=0.40$ and $E_P=24$ eV. Now $B^2/(AC)=4.6$. The same scan finds a shift of $+0.36$ at $E_{P'}=1.38$ eV and $\Delta^-=-0.3$ eV. There $m/m_c=88.1$, so the electron is lighter than the P-only value by about $0.4\%$. The exception is small, but it shows that the sign is not guaranteed when the final valence levels and the unmixed $P$ are held fixed. It belongs to that particular reference. The mixing also rotates $v$, so each sector has $F=P_f^2/a_f-P_f'^2/b_f$, where $-a_f<0<b_f$ are the eigenvalues of $M$ and $P_f,P_f'$ are the couplings to its eigenstates. Here $2P_f^2$ is $24.3$ eV for $\Gamma_{8v}$ and $23.3$ eV for $\Gamma_{7v}$. A P-only model built from $a_f$ and $P_f$ differs from the full result by $-2\sum_jw_jP_f'^2/b_f$, which is never positive and equals $-0.46$ in this case.

\textbf{Q.} So far $E_{P'}$ has been a number you chose. Does an actual crystal potential produce it?

\textbf{A.} I can show one potential, without spin-orbit coupling. Place atoms at $\pm\boldsymbol\tau$ with $\boldsymbol\tau=(L/8)(1,1,1)$ and lattice constant $L=10.7$ bohr, and let
\begin{equation}
V_{\mathbf G}=V^S_G\cos(\mathbf G\cdot\boldsymbol\tau)+iV^A_G\sin(\mathbf G\cdot\boldsymbol\tau).
\end{equation}
For $G^2=3,8,11$ in units of $(2\pi/L)^2$, $V^S$ is $-0.115$, $0.005$, $0.03$ hartree. For $G^2=3,4,11$, $V^A$ is $0.035$, $0.025$, $0.005$ hartree. These are rough values on the scale of III--V crystals. With 137 plane waves the s-like edge lies $1.43$ eV above the valence top, and the antibonding triplet $3.01$ eV above that edge. These spacings resemble those of the example. The couplings are
\begin{equation}
E_P=18.2\ \text{eV},\qquad E_{P'}=0.009\ \text{eV}.
\end{equation}

\textbf{Q.} That is almost nothing, against the $6$ eV you assumed!

\textbf{A.} Yes. In this crystal the antibonding term is $-0.003$, while the valence term is $12.656$. All other bands add $-0.044$. With the free-electron term the sum is $13.608$, and the curvature found by diagonalizing at small $k$ is the same. The last digits belong to this basis: from 283 plane waves on, the valence term is $12.652$, the remote term $-0.045$ and the sum $13.604$, while $E_P$ and $E_{P'}$ keep the digits shown. The sign agrees with \eqref{eq:main}, but the effect is negligible. The level spacings of the example thus do not by themselves justify the assumed $6$ eV.

When $V^A$ is set to zero, inversion symmetry returns. Then $E_{P'}$ falls to $3\times10^{-28}$ eV, which is numerical zero, while $E_P=20.0$ eV remains. This confirms the parity argument.

\textbf{Q.} Why is it so small with $V^A$ present?

\textbf{A.} Two contributions nearly cancel. To first order in $V^A$, the odd states $S$ and $X'$ acquire even admixtures, $S+\eta S_e$ and $X'+\eta'X_e$. Then
\begin{equation}
iP'\simeq\eta\,\langle S_e|p_x|X'\rangle+\eta'\,\langle S|p_x|X_e\rangle ,
\end{equation}
with $X'$ and $X_e$ taken along $x$. Here $S_e$ and $X_e$ stand for the sums over all admixed even states. For this potential the two terms are $0.201$ and $-0.228$ atomic units, up to a common phase. Either one alone would give an $E_{P'}$ between $2$ and $3$ eV, but their sum gives only $0.039$ eV. Higher orders in $V^A$ reduce this to the $0.009$ eV found above. The remainder of such a cancellation depends on the potential: changing any one form factor by $\pm0.01$ hartree moves $E_{P'}$ between about $0$ and $0.15$ eV. It stays far below $6$ eV for these neighbouring potentials, but the value need not carry over to a different crystal.

\textbf{Q.} Then what does the example tell us about a real semiconductor?

\textbf{A.} Its levels and $E_P$ are rough typical values for GaAs. The choice $E_{P'}=6$ eV is much less secure, as the plane-wave crystal shows, and the $11.6\%$ increase in mass depends on that choice. The measured band-edge mass of GaAs is roughly $0.067\,m$, so the model's $0.0603\,m$ is about $10\%$ too light. A smaller $E_P$ or a negative contribution from bands outside the fourteen could close the gap. The remote term of the plane-wave crystal, $-0.044$, would raise the mass only to $0.0605\,m$; it does not settle the matter. Devices also break the assumption of a cold crystal. If warming to 300 K lowers $E_0$ by roughly $0.1$ eV, with $\Delta_0$, $b$, $b'$ and the couplings held fixed, the mass falls to $0.0563\,m$, a decrease of $6.6\%$.

\textbf{Q.} Devices are doped as well. The electrons do not sit at $k=0$.

\textbf{A.} For a density $n=10^{18}$ cm$^{-3}$, filling a sphere with two spins gives $k_F=(3\pi^2n)^{1/3}=0.309$ nm$^{-1}$. The parabola with $m/m_c=16.57$ predicts $60.4$ meV there. The fourteen-band energy is $58.2$ meV along $[100]$, and the spin averages along $[110]$ and $[111]$ are lower than this by $0.6$ and $0.8$ meV. Nonparabolicity thus lowers the energy by $4$--$5\%$, and the spin-averaged energy varies with direction by less than $1$ meV. These values use $\Delta^-=0$ and $E_{P'}=6$ eV. The spin splitting along $[110]$ is then $0.76$ meV, but it is sensitive to both choices: it becomes $0.36$ or $1.16$ meV for $\Delta^-=+0.1$ or $-0.1$ eV, and $0.03$ meV for $E_{P'}=0.009$ eV with $\Delta^-=0$. At 300 K, $k_BT=25.9$ meV, so the zero-temperature Fermi energy is a little over twice the thermal energy and the occupation edge is broad.

\textbf{Q.} GaAs is polar. Surely the lattice follows the electron.

\textbf{A.} It does, and the added mass can be estimated for weak coupling $\alpha$ to one optical phonon. Use units in which $\hbar$, the phonon frequency and twice the band mass are one. The squared coupling per volume is $4\pi\alpha/q^2$, and emission of a phonon $\mathbf q$ costs $q^2-2\mathbf k\cdot\mathbf q+1$. Let $D=q^2+1$. Expanding to order $k^2$, the linear term averages to zero and $(2\mathbf k\cdot\mathbf q)^2$ averages to $4k^2q^2/3$:
\begin{align}
E&=k^2-\int\!\frac{d^3q}{(2\pi)^3}\,\frac{4\pi\alpha}{q^2}\,
\frac{1}{q^2-2\mathbf k\cdot\mathbf q+1}\nonumber\\
&\simeq k^2-\frac{2\alpha}{\pi}\int_0^\infty\!dq\left[\frac1D+\frac{4k^2q^2}{3D^3}\right]\nonumber\\
&=-\alpha+k^2\left(1-\frac{\alpha}{6}\right).
\end{align}
The integrals are $\pi/2$ and $(4k^2/3)(\pi/16)$. The mass grows by the fraction $\alpha/6$ to first order. With a rough $\alpha=0.07$ this is $1.2\%$, well below the assumed antibonding effect.

\textbf{Q.} What, then, would convince you that the antibonding levels make the electron heavier in a given material?

\textbf{A.} A mass alone would not, since a changed $E_P$ can imitate the shift. One needs the couplings of $\Gamma_6$ to the valence and to the antibonding levels determined separately, together with the levels themselves. Measured levels are eigenvalues, and measured momentum elements belong to the mixed states, so the two can be used together directly: each sector has $F_j=P_f^2/a_f-P_f'^2/b_f$, and \eqref{eq:res} then gives the mass within the fourteen bands. The unmixed quantities, that is $M$ with its $\Delta^-$ and the components of $v$, give the same mass. What must be avoided is combining levels from one set with couplings from the other. Before comparison with experiment one must add the remote-band term and the lattice correction, and use levels that belong to the temperature of the measurement. The numerical output that follows lists most of the computed values.

\section*{Numbers as computed}
\begin{verbatim}
Input E0, D0: 1.50, 0.35 eV
Input Gamma8c height b, D1: 3.20, 0.20 eV
Gamma7c height b': 3.00 eV
Input E_P, E_P', E_Q: 28.0, 6.0, 17.0 eV
Gamma8v term in m/m_c: 12.4444
Gamma7v term in m/m_c: 5.0450
Eight-band P-only m/m_c: 18.4895
Gamma8c term in m/m_c: -1.2500
Gamma7c term in m/m_c: -0.6667
Antibonding sum: -1.9167
Fourteen-band m/m_c, formula: 16.5728
Fourteen-band m/m_c, diagonalization: 16.5728
Eight-band mass: 0.05408 m
Fourteen-band mass: 0.06034 m
Mass increase: 11.57 %
Refitted eight-band E_P: 24.931 eV
m/m_c with D- = +0.1 eV: 16.5505
m/m_c with D- = -0.1 eV: 16.5830
Random models, worst error of squares formula: 5.6e-08
-- Fixed final valence levels, |D-| = 0.3 eV --
Example: B^2/(AC) = 0.0139
Example: largest shift of m/m_c = -0.0220
Narrow gap E0, D0: 0.20, 0.80 eV
Narrow gap b, D1, E_P: 3.20, 0.40, 24.0 eV
Narrow gap: B^2/(AC) = 4.5691
Narrow gap: largest shift of m/m_c = +0.3634
  at E_P' = 1.382 eV, D- = -0.3 eV (P, P' > 0)
  fourteen-band m/m_c there: 88.122
-- Plane-wave crystal, no spin-orbit --
Lattice constant: 10.7 bohr; plane waves: 137
Gamma1c above valence top: 1.434 eV
Antibonding p above Gamma1c: 3.009 eV
E_P, E_P': 18.152, 0.009 eV
Valence, antibonding terms: 12.6556, -0.0031
Remote-band term: -0.0444
m/m_c by sum, by curvature: 13.6080, 13.6080
With inversion: E_P = 20.039 eV, E_P' = 3.0e-28 eV
-- Neglected effects for the example --
Density: 1e+18 cm^-3; k_F: 0.3094 nm^-1
Parabolic energy at k_F: 60.43 meV
Fourteen-band energy at k_F, [100]: 58.18 meV
Same, mean along [110], [111]: 57.55, 57.35 meV
Spin splitting at k_F, [110]: 0.759 meV
kT at 300 K: 25.85 meV
Mass if E0 falls by 0.1 eV (rough, 300 K): 0.05634 m
Polaron increase alpha/6, rough alpha 0.07: 1.17 %
Mass with plane-wave remote term added: 0.06050 m
\end{verbatim}
